\section*{Equal replica-exchange acceptance from geometric temperatures at constant heat capacity}

\section{The swap and its average}

\textbf{Q.} I want to sample an oxide surface with replicas at several temperatures. I am told to space the temperatures geometrically, so that every neighbouring pair swaps equally often. But hot replicas have much broader energy distributions than cold ones. Why should the acceptances be equal?

\textbf{A.} The broader distributions are also further apart, so the width alone does not settle the matter. We need the average of the swap probability. Take a finite classical system at fixed volume, with potential energy $E$ bounded below. Replica $c$ is the colder and $h$ the hotter of a pair, and $\beta=1/(kT)$, so $\beta_c>\beta_h$. Before the swap the joint Boltzmann weight is $e^{-\beta_cE_c-\beta_hE_h}$; afterwards it is $e^{-\beta_cE_h-\beta_hE_c}$. Their ratio is
\begin{align}
\frac{e^{-\beta_cE_h-\beta_hE_c}}{e^{-\beta_cE_c-\beta_hE_h}}
&=e^{\beta_c(E_c-E_h)-\beta_h(E_c-E_h)}=e^\Delta,\\
\Delta&=(\beta_c-\beta_h)(E_c-E_h).
\end{align}
The Metropolis rule accepts with probability $\min(1,e^\Delta)$. The mean acceptance $A$ is the average of this number over both replicas.

\textbf{Q.} Where did the kinetic energy go? And can the replicas be independent if they keep exchanging configurations?

\textbf{A.} On a swap, each velocity is multiplied by the square root of the new temperature over the old one. Then kinetic energy divided by $kT$ is unchanged, and the volume factors of the two rescalings cancel. Redrawing the velocities from the new thermal distribution also removes them from the rule.

As for independence, the swap rule preserves the product of the two canonical distributions. In the stationary state, configurations at different temperatures at one instant are therefore independent, although each trajectory remembers its past. I assume that this state has been reached.

\section{What constant heat capacity implies}

\textbf{Q.} Heat capacity tells me only the variance of the energy. The acceptance depends on the whole distribution. Are you going to assume a Gaussian?

\textbf{A.} No. Heat capacity at one temperature gives a variance, but its constancy over an interval says much more. Let $Z(\beta)$ be the configurational partition function and $U=-d\ln Z/d\beta$ the mean potential energy. Since $d\beta/dT=-k\beta^2$,
\begin{equation}
C=\frac{dU}{dT}=-k\beta^2\frac{dU}{d\beta}
=k\beta^2\frac{d^2\ln Z}{d\beta^2}.
\end{equation}
Write the constant value as $C=\alpha k$, with $\alpha>0$. Two integrations give
\begin{align}
\frac{d^2\ln Z}{d\beta^2}&=\frac{\alpha}{\beta^2},\\
\frac{d\ln Z}{d\beta}&=-\frac{\alpha}{\beta}-E_0,\\
\ln Z&=-\alpha\ln\beta-\beta E_0+\text{const}.
\end{align}
Here $E_0$ is an integration constant, and the second line says $U=E_0+\alpha kT$.

\textbf{Q.} That is still only a statement about averages, and only on your interval.

\textbf{A.} The partition function is the Laplace transform of the density of states $g(E)\ge0$:
\begin{equation}
Z(\beta)=\int g(E)e^{-\beta E}\,dE.
\end{equation}
Because the energy is bounded below and $Z$ is finite on the interval, $Z$ is analytic in a half-plane of complex $\beta$ containing that interval. So is $e^{-\beta E_0}\beta^{-\alpha}$. Two analytic functions that agree on an interval agree throughout their connected common domain. A Laplace transform has one inverse, so it remains to find a density with this transform. Setting $y=\beta(E-E_0)$,
\begin{align}
\int_{E_0}^{\infty}(E-E_0)^{\alpha-1}e^{-\beta E}dE
&=e^{-\beta E_0}\beta^{-\alpha}\int_0^\infty y^{\alpha-1}e^{-y}dy\\
&=\Gamma(\alpha)e^{-\beta E_0}\beta^{-\alpha}.
\end{align}
Hence $g(E)\propto(E-E_0)^{\alpha-1}$ above $E_0$ and zero below. The intercept $E_0$ is the lowest energy. The excluded case $\alpha=0$ has a single energy and accepts every swap.

\textbf{Q.} Then strict constancy on even a short interval fixes the energy distribution at all temperatures. Is that not too strong for a real material?

\textbf{A.} It is strong, and a real material satisfies it approximately at best. The proof concerns the ideal case; departures must be sized separately. The ideal case is wider than harmonic motion, though. Take $n$ coordinates in a confining potential homogeneous of degree $m$, with no walls within thermal reach, since walls would break the scaling. Then the substitution $q=\beta^{-1/m}q'$ removes $\beta$ from the Boltzmann factor and leaves $Z\propto\beta^{-n/m}$. Thus $\alpha=n/m$. Harmonic coordinates contribute $1/2$ each, and a quartic coordinate contributes $1/4$.

\section{Why the ratio is enough}

\textbf{Q.} Now show me the cancellation of width against distance.

\textbf{A.} Normalizing $g(E)e^{-\beta E}$ and using $x=\beta(E-E_0)$ gives the probability density
\begin{equation}
f(x)=\frac{x^{\alpha-1}e^{-x}}{\Gamma(\alpha)},\qquad x>0.
\end{equation}
It contains no temperature. Put $E_c=E_0+x_c/\beta_c$, $E_h=E_0+x_h/\beta_h$ and $r=T_h/T_c=\beta_c/\beta_h>1$. Then $E_0$ cancels and
\begin{align}
\Delta&=(\beta_c-\beta_h)\left(\frac{x_c}{\beta_c}-\frac{x_h}{\beta_h}\right)\\
&=x_c-rx_h-\frac{x_c}{r}+x_h\\
&=\left(1-\frac1r\right)x_c-(r-1)x_h.
\end{align}
Both $\Delta$ and the distribution over which we average depend on temperature through $r$ alone. Therefore $A$ is a function of $\alpha$ and $r$. A geometric ladder has the same $r$ for every neighbouring pair, and so the same mean acceptance.

The competition you described is visible in the moments. The means differ by $\alpha kT_c(r-1)$, while the colder distribution has standard deviation $\sqrt\alpha\,kT_c$. Their quotient is $\sqrt\alpha(r-1)$, without $T_c$.

\textbf{Q.} Could a different ladder also give equal acceptances? Your function of $r$ might turn back on itself.

\textbf{A.} To exclude that we need the function. Let $p_c$ and $p_h$ be the two energy densities. Where $E_c>E_h$, $\Delta>0$ and every swap is accepted; this region contributes $P(E_c>E_h)$. Where $E_c<E_h$, the factor $e^\Delta$ turns the joint density into the one with energies exchanged:
\begin{equation}
p_c(E_c)p_h(E_h)e^\Delta=p_c(E_h)p_h(E_c).
\end{equation}
Renaming the integration variables shows that this region also contributes $P(E_c>E_h)$. Equal energies have zero probability for a continuous distribution, so
\begin{equation}
A=2P(E_c>E_h).
\end{equation}
This identity does not require constant $C$.

For our distribution $E_c>E_h$ means $x_c>rx_h$. Set $s=x_c+x_h$ and $b=x_h/s$, so that $x_c=s(1-b)$, $x_h=sb$, and $dx_c\,dx_h=s\,ds\,db$. The density of $b$ is
\begin{align}
\rho(b)&=\frac{[b(1-b)]^{\alpha-1}}{\Gamma(\alpha)^2}
\int_0^\infty s^{2\alpha-1}e^{-s}ds\\
&=\frac{[b(1-b)]^{\alpha-1}}{B(\alpha,\alpha)},\quad
B(\alpha,\alpha)=\frac{\Gamma(\alpha)^2}{\Gamma(2\alpha)}.
\end{align}
The condition becomes $1-b>rb$, or $b<u$ with $u=1/(1+r)$. Thus
\begin{equation}
A(r)=2\int_0^u\rho(b)\,db=2I_u(\alpha,\alpha),
\label{eq:A}
\end{equation}
where $I_u$ is the regularized incomplete beta function.

Differentiate the upper limit, using $du/dr=-1/(1+r)^2$ and $u(1-u)=r/(1+r)^2$:
\begin{align}
\frac{dA}{dr}&=-\frac{2}{B(\alpha,\alpha)(1+r)^2}
\left[\frac{r}{(1+r)^2}\right]^{\alpha-1}\\
&=-\frac{2r^{\alpha-1}}{B(\alpha,\alpha)(1+r)^{2\alpha}}<0.
\end{align}
Equal acceptances therefore require equal ratios, which is a geometric ladder.

\textbf{Q.} Give me a case I can check by hand.

\textbf{A.} Two harmonic coordinates have $\alpha=1$. Then $f(x)=e^{-x}$ and
\begin{equation}
P(x_c>rx_h)=\int_0^\infty e^{-x_h}e^{-rx_h}dx_h=\frac1{1+r},
\end{equation}
so $A=2/(1+r)$. Equation~\eqref{eq:A} gives the same because $I_u(1,1)=u$. As $r\to1$ the acceptance tends to 1; as $r\to\infty$ it tends to 0. These two limits hold for every $\alpha>0$, since $u$ tends to $1/2$ and to 0, respectively.

\textbf{Q.} And a case where constant heat capacity, rather than harmonic motion, is put at risk?

\textbf{A.} Use one coordinate with potential $x^4$ plus a constant, in dimensionless units with $k=1$. Here $x$ is a position. Direct integration over positions, for the temperature pairs $(1,1.5)$ and $(1.5,2.25)$, gives $0.92294$ both times. Equation~\eqref{eq:A} with $\alpha=1/4$ and $r=1.5$ gives $0.92294$ as well.

Now take $x^2/2+x^4$. The quadratic term governs low temperatures and the quartic term high ones, so $C/k$ falls from $1/2$ in the cold limit to $1/4$ in the hot limit. For the pairs $(0.02,0.2)$ and $(0.2,2)$, both with $r=10$, the acceptances are $0.4578$ and $0.5309$. The equality fails when the assumption does.

\section{A hafnia slab}

\textbf{Q.} My surface has hundreds of coordinates. What does the formula say there?

\textbf{A.} Take a crystalline HfO$_2$ slab with 96 mobile atoms above a frozen layer, and treat its motion as harmonic. There are $3\times96=288$ modes, so $\alpha=288/2=144$ and $C=0.01241$ eV/K. Let six replicas span 550 to 1100 K. Five equal ratios must multiply to 2:
\begin{equation}
r=2^{1/5}=1.1487,\qquad u=\frac1{2.1487}=0.4654.
\end{equation}
The temperatures are 550.0, 631.8, 725.7, 833.6, 957.6 and 1100.0 K. Equation~\eqref{eq:A} gives $A=0.240$ for each pair.

From the coldest to the hottest replica, the mean energy above the minimum rises from 6.825 to 13.650 eV and the standard deviation from 0.569 to 1.137 eV. Both double, as the scaling requires.

\textbf{Q.} Did you obtain that from the same energy distribution that you derived?

\textbf{A.} There is a separate test. Configurations of 288 coupled harmonic coordinates were drawn at each temperature, their energies computed from the coordinates, and the swap probability averaged. With 12\,000 samples per temperature, the five results lie between 0.236 and 0.247. The largest standard error is 0.0032, so the value furthest from 0.240 is about two standard errors away. This tests the stationary average; it does not simulate the dynamics of a slab.

\textbf{Q.} I cannot see the scaling with system size in an incomplete beta function.

\textbf{A.} For large $\alpha$, $b$ is nearly Gaussian around $1/2$. Its variance is
\begin{equation}
\sigma_b^2=\frac{\alpha^2}{(2\alpha)^2(2\alpha+1)}
=\frac1{4(2\alpha+1)}.
\end{equation}
The limit $u$ lies below the mean by
\begin{equation}
\frac12-\frac1{1+r}=\frac{r-1}{2(r+1)}.
\end{equation}
A Gaussian has probability $\tfrac12\operatorname{erfc}(z/\sqrt2)$ below a point $z$ standard deviations under its mean. Here $z=\sqrt{2\alpha+1}\,(r-1)/(r+1)$, and doubling the probability gives
\begin{align}
A&\simeq\operatorname{erfc}\left[\sqrt{\alpha+\tfrac12}\,
\frac{r-1}{r+1}\right]\\
&=\operatorname{erfc}\left[\sqrt{\alpha+\tfrac12}\,
\tanh\left(\tfrac12\ln r\right)\right].
\label{eq:large}
\end{align}
For the slab the argument is $\sqrt{144.5}\times0.1487/2.1487=0.832$, and $A\simeq0.2394$. The beta-function result is 0.2401. The Gaussian form needs $u$ within a few standard deviations of $1/2$, that is $r-1$ of order $\alpha^{-1/2}$. At fixed $r$ its relative error grows with $\alpha$, because the far tail of $\rho(b)$ is not Gaussian.

When $\ln r$ is small, $\tanh(\frac12\ln r)\simeq\frac12\ln r$. A ladder from $T_{\min}$ to $T_{\max}$ with $M$ intervals has $\ln r=\ln(T_{\max}/T_{\min})/M$. Solving~\eqref{eq:large} for $M$ at fixed $A$ gives
\begin{equation}
M\simeq\frac{\sqrt{\alpha+\frac12}}{2\operatorname{erfc}^{-1}(A)}
\ln\frac{T_{\max}}{T_{\min}}.
\end{equation}
Since $\alpha$ is proportional to the number of mobile atoms in this model, four times as many atoms need about twice as many intervals. For $A=0.20$ over our range, the beta function gives 4.58 intervals for 96 atoms and 9.18 for 384. Rounding up to keep at least this acceptance means 6 and 11 replicas.

\textbf{Q.} Would equal steps in kelvin really be worse? They are easier to set.

\textbf{A.} Keep the endpoints, the six replicas and the slab fixed. Equal steps are 110 K, so the ratio falls from $660/550=1.200$ at the bottom to $1100/990=1.111$ at the top. The acceptances are 0.12, 0.19, 0.26, 0.32 and 0.37. The top pairs swap more often than in the geometric ladder, but the bottom pair swaps about half as often.

For constant $C$, the geometric choice maximizes the smallest acceptance. The product of the ratios is fixed, so if they are unequal, at least one exceeds their geometric mean. Because $A$ decreases with $r$, that pair has a lower acceptance than the geometric ladder gives.

Rounding the temperatures to whole kelvins is harmless. At our ratio $dA/dr=-2.95$. Raising the second temperature by 5 K changes the first ratio by $5/550=0.0091$ and, to first order, its acceptance by about $-0.027$, which is 11\,\% of its value. Rounding to the nearest kelvin shifts a temperature by at most 0.5 K. Even if both temperatures of a pair shift in opposite directions, the ratio of the coldest pair changes by $0.5(1+r)/550=0.0020$ and its acceptance by about 0.006; hotter pairs change less.

\section{When the heat capacity varies}

\textbf{Q.} Hot surfaces soften. Does a modest rise in heat capacity ruin the ladder?

\textbf{A.} Try a model with energies measured from the minimum,
\begin{equation}
\ln Z=-\alpha\ln\beta+\frac a\beta+\text{const},\qquad
\frac Ck=\alpha+2akT.
\end{equation}
The second formula follows from $d^2(a/\beta)/d\beta^2=2a/\beta^3$. For $a>0$ the density of states is positive: expanding $e^{a/\beta}$ gives positive multiples of $\beta^{-\alpha-n}$, each the transform of a positive power law. I assume a 10\,\% rise at 1100 K over the harmonic value, which makes $C/k=158.4$ there.

On the unchanged ladder the acceptances become 0.228, 0.226, 0.224, 0.222 and 0.219. The largest loss is 0.021, or 9\,\% of the harmonic acceptance. As a local estimate, putting 158.4 for $\alpha$ in~\eqref{eq:large} gives 0.217, close to the top pair's 0.219. The inequality is small because $C$ changes little between one end of the ladder and the other.

\textbf{Q.} A surface group can do more than soften. It may detach from its site and wander.

\textbf{A.} Represent that by two basins with the same $\alpha$, the upper one higher by $\varepsilon$. Let $q$ be the upper occupation. The energy variance is the variance within a basin plus that between their means:
\begin{equation}
\operatorname{var}E=\alpha(kT)^2+\varepsilon^2q(1-q).
\end{equation}
Dividing by $(kT)^2$ gives
\begin{equation}
\frac Ck=\alpha+\left(\frac{\varepsilon}{kT}\right)^2q(1-q).
\end{equation}
Give the upper basin enough entropy for $q=1/2$ at 777.8 K, the geometric middle of the ladder. This requires an entropy $\varepsilon/T$: $7.46k$ for $\varepsilon=0.5$ eV and $14.92k$ for 1.0 eV. At that temperature $C/k$ rises from 144 to about 158 or 200. For scale, releasing two harmonic coordinates of stiffness $\kappa$ into free motion over an area $S$ multiplies the partition function by $S\kappa/(2\pi kT)$; for $S=100$ \AA$^2$ and $\kappa=10$ eV/\AA$^2$ its logarithm is about 7.8. Lateral wandering of one group in a small cell can thus supply the first entropy but not the second, which needs a larger rearrangement. Equal $\alpha$ in both basins is also a simplification, since a wandering group loses harmonic modes.

With 0.5 eV the lowest acceptance is 0.219. With 1.0 eV the five values are 0.235, 0.202, 0.167, 0.211 and 0.235. The minimum belongs to the pair at 725.7 and 833.6 K, which straddles half occupation; it is 30\,\% below the harmonic value. In such a system the replicas should be closer together around the heat-capacity peak if equal acceptance is the aim.

\textbf{Q.} If I measure 0.24 for every pair, then, may I conclude that no such rearrangement occurs?

\textbf{A.} No. Suppose all replicas start in the lower basin and none crosses during the run. The upper basin is then invisible, each replica samples a system with constant $C$, and every pair gives 0.24. The value 0.167 appears after the basins have equilibrated. Equal acceptance is therefore no proof of good sampling, nor does it guarantee the fastest travel between the ends of the ladder. One must also follow individual replicas and see whether the surface structure changes.

\textbf{Q.} How close is all this to a real hafnia surface in a deposition reactor?

\textbf{A.} Atomic layer deposition of HfO$_2$ is typically run at a few hundred degrees Celsius, so 550 K is of the right size. The 1100 K replica is a sampling device, not a process temperature. A slab of 96 mobile atoms is small, and its perfect harmonic order is an idealization: deposited films may be amorphous, and growing surfaces carry hydroxyl groups and ligands that can move, react or leave. These processes can break the assumption of constant $C$. In the two-basin model, a process at 1.0 eV with the large assumed entropy of $14.92k$ lowers an acceptance from 0.240 to 0.167; with about half that entropy the upper basin stays nearly empty and the ladder is hardly affected. The softening, gaps and entropies are assumed inputs, not computed properties of hafnia, and several simultaneous processes could have a larger effect.

\textbf{Q.} The nuclei are quantum particles as well. Does that spoil the swap rule?

\textbf{A.} It leaves the rule for a classical simulation intact, but limits what that simulation means. For a harmonic mode of energy $\hbar\omega$, the quantum heat capacity divided by its classical value is
\begin{equation}
\left(\frac{y}{\sinh y}\right)^2,\qquad y=\frac{\hbar\omega}{2kT}.
\end{equation}
A high lattice mode, taken roughly as 0.09 eV, gives 0.75 at 550 K and 0.93 at 1100 K. The classical model thus overstates this mode's heat capacity by about a third at the cold end, relative to the quantum value. Softer modes are closer to classical, because the ratio tends to 1 as $y\to0$. Stiffer ones are much further off: the O--H stretch of a surface hydroxyl, roughly 0.45 eV, gives 0.007 at 550 K and 0.20 at 1100 K. The ladder can be well balanced for the classical potential while the classical description itself needs correction. The numerical output lists the values for each ladder and model.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Quartic well, T ratio 1.5, two pairs: 0.92294  0.92294
Quartic well, closed form: 0.92294
Mixed well, T ratio 10, two pairs: 0.4578  0.5309
Mobile atoms: 96; harmonic modes: 288
alpha = C/k: 144
Heat capacity C: 0.01241 eV/K
Geometric ladder (K): 550.0  631.8  725.7  833.6  957.6  1100.0
Linear ladder (K): 550.0  660.0  770.0  880.0  990.0  1100.0
Geometric temperature ratio r: 1.14870
Beta argument u = 1/(1+r): 0.46540
Mean energy above minimum at ends (eV): 6.825  13.650
Energy standard deviation at ends (eV): 0.569  1.137
Acceptance, closed form: 0.24007
Acceptance, large-alpha form: 0.23941
Slope dA/dr at this ratio: -2.9498
Geometric acceptances, quadrature: 0.2401  0.2401  0.2401  0.2401  0.2401
Geometric acceptances, sampling: 0.2369  0.2464  0.2362  0.2408  0.2412
Largest sampling standard error: 0.0032
Samples per temperature: 12000
Linear-ladder acceptances: 0.1224  0.1915  0.2578  0.3182  0.3718
Target acceptance: 0.20
Real-valued intervals for target, 96 atoms: 4.583
Replicas for at least the target: 6
Real-valued intervals, 384 atoms: 9.176
Assumed rise of C at 1100 K: 10 %
Softened C/k at 1100 K: 158.40
Acceptances with softening: 0.2279  0.2261  0.2241  0.2219  0.2193
Half-occupation temperature: 777.8 K
Basin entropies for 0.5 and 1.0 eV (k): 7.46  14.92
C/k at half occupation, 0.5 and 1.0 eV: 157.91  199.65
Acceptances with 0.5 eV basin: 0.2283  0.2190  0.2186  0.2266  0.2337
Acceptances with 1.0 eV basin: 0.2348  0.2022  0.1673  0.2109  0.2346
High lattice phonon energy, rough input: 0.09 eV
Quantum/classical mode C at ladder ends: 0.747  0.928
\end{verbatim}
